Dyakonov–Shur Growth Rate of a Gated Electron Fluid with Friction

**1. A number to explain**

Take a gated electron channel 100 nm long in which electrons drift at 1×10⁷ cm/s. With a mobility of 10 000 cm²/Vs and ideal terminals, the model below gives a 3.3 THz oscillation that grows at 0.56 per picosecond. Lower the mobility to 2000 cm²/Vs, holding the drift speed at the source, the gate swing and the length fixed, and the oscillation decays at 1.2 per picosecond. Nothing inside the channel amplifies. The growth comes from the terminals, and friction decides whether it survives.

**2. Model and conventions**

Let U(x,t) be the gate-to-channel voltage above threshold, called the swing. If U varies slowly over the barrier thickness d, the sheet density is CU/e, with C = ε/d the gate capacitance per area. The channel potential is a constant minus U, and the electron charge is −e, so the force on an electron is −e ∂U/∂x. Electrons are pushed from large swing to small swing.

Let v be the speed from source (x = 0) to drain (x = L), m the effective mass and τ the momentum relaxation time. Define

h = eU/m, s = √h.

Subscripts x and t denote derivatives. Conservation of electrons and momentum balance read

h_t + (hv)_x = 0
v_t + v v_x + h_x = −v/τ.

Pressure and viscosity are left out here and sized in part 9. The source holds U fixed and the drain holds the current CUv fixed. For small perturbations h1 and v1 about a steady flow, this means

h1 = 0 at x = 0
Q = h v1 + v h1 = 0 at x = L.

Perturbations vary as exp(−iωt), with ω = ω′ + iγ. Positive γ means growth of the amplitude. The values of s and v at the source are s0 and v0, and M = v0/s0. The flow is subsonic, v < s, along the whole channel.

**3. Without friction**

For 1/τ = 0 the steady flow is uniform. With a factor exp(ikx), the linearized equations are

(ω − kv0) h1 = s0² k v1
(ω − kv0) v1 = k h1.

Multiplying them and cancelling h1v1 gives (ω − kv0)² = s0²k². Hence ω − kv0 = ±s0k, so that

k± = ω/(v0 ± s0), v1 = ±h1/s0.

The plus wave travels downstream at s0 + v0, the minus wave upstream at s0 − v0. Since h1 vanishes at the source, the two waves enter h1 with opposite coefficients:

h1 = A[exp(ik₊x) − exp(ik₋x)]
v1 = (A/s0)[exp(ik₊x) + exp(ik₋x)].

Insert these in s0²v1 + v0h1 = 0 at x = L and collect terms:

(s0 + v0) exp(ik₊L) + (s0 − v0) exp(ik₋L) = 0.

The difference of the wave numbers is

k₊ − k₋ = ω[1/(s0+v0) + 1/(s0−v0)] = 2s0ω/(s0²−v0²).

Define T0 = 2s0L/(s0²−v0²), the time for one trip down and one trip back. Dividing by exp(ik₋L) gives

exp(iωT0) = −(s0−v0)/(s0+v0).

The left side has modulus exp(−γT0) and phase ω′T0. The right side is negative, so its phase is an odd multiple of π. Therefore

ω′ = πn(s0²−v0²)/(2Ls0), n odd
γ = [(s0²−v0²)/(2Ls0)] ln[(s0+v0)/(s0−v0)].

This is the Dyakonov–Shur result. No approximation was made after linearization, and γ is the same for every n.

For small M, the logarithm is 2M + 2M³/3 + …, and the prefactor is s0(1−M²)/(2L). Their product is

γ = (v0/L)(1 − 2M²/3 + …).

Reversing the drift changes the sign of γ: the wave decays. As M approaches 1 from below, the factor 1−M² vanishes faster than the logarithm grows, so γ tends to zero. For v0 > s0 both waves travel downstream. Both amplitudes must then be set at the source, and a condition at the drain cannot be imposed, so the formula must not be continued there.

**4. Where the energy enters**

Introduce the amplitudes

r± = v1 ± h1/s,

so that v1 = (r₊+r₋)/2 and h1 = s(r₊−r₋)/2. The flux perturbation becomes

Q = (s/2)[(s+v)r₊ + (s−v)r₋].

At the source h1 = 0 gives r₊ = r₋. At the drain Q = 0 gives

r₋ = −[(s+v)/(s−v)] r₊.

The reflected velocity amplitude at the drain exceeds the incident one. This does not mean that energy enters there. In uniform lossless flow define B = v0v1 + h1, so that the linear equations are h1_t = −Q_x and v1_t = −B_x. The quadratic energy density

E = s0²v1²/2 + v0h1v1 + h1²/2

then obeys

E_t = Q v1_t + B h1_t = −Q B_x − B Q_x = −(QB)_x.

The energy flux is QB. It vanishes at the drain, where Q = 0. At the source, where h1 = 0, it equals s0²v0v1², which is positive and so directed into the channel. In this energy measure the source terminal feeds the wave.

The rate agrees with part 3. For small drift the lowest mode has v1 = V cos(πx/2L) cos ω′t. Its kinetic part of E, averaged over time and integrated over the channel, is s0²V²L/8, and the potential part is equal, for a total of s0²V²L/4. The mean input is s0²v0V²/2. The ratio is 2v0/L, the energy growth rate, which is twice the amplitude rate v0/L.

**5. The steady flow with friction**

Friction requires a voltage gradient, and this makes the flow non-uniform. In steady state hv = q is constant, so h′ = −hv′/v, where a prime on v, h or s means d/dx. Momentum balance, vv′ + h′ = −v/τ, becomes v′(v − h/v) = −v/τ, or

v′ = v²/[τ(s²−v²)].

Electrons speed up towards the drain as the density falls. Using h = q/v, we have dx/τ = (q/v³ − 1)dv, and integration from the source gives

x/τ = (q/2)(1/v0² − 1/v²) − (v − v0).

At x = L this fixes the drain values vL and sL = √(q/vL). The subsonic flow ends where v = s, that is v³ = q. A longer channel has no steady subsonic flow with the given source values.

The round-trip time in this flow is

T = ∫[1/(s+v) + 1/(s−v)]dx = ∫2s/(s²−v²) dx.

Replace dx by τ(s²−v²)dv/v² and s by √q v^(−1/2):

T = 2τ√q ∫v^(−5/2)dv = (4τ/3)√q [v0^(−3/2) − vL^(−3/2)].

Since √q v^(−3/2) = s/v,

T = (4τ/3)(s0/v0 − sL/vL).

**6. Waves on the non-uniform flow**

Put h = s² in the full equations. Continuity, divided by s, becomes 2s_t + 2v s_x + s v_x = 0. Momentum balance is v_t + v v_x + 2s s_x = −v/τ. Adding and subtracting them gives

[∂t + (v±s)∂x](v ± 2s) = −v/τ.

Now perturb. The change of s is s1 = h1/(2s), so v1 ± 2s1 = r±. The perturbation also changes the propagation speed, which multiplies the steady gradient:

[∂t + (v±s)∂x]r± + (v1 ± s1)(v ± 2s)′ = −v1/τ.

The steady equation supplies (v ± 2s)′ = −v/[τ(v±s)]. From the definitions,

v1 + s1 = (3r₊ + r₋)/4
v1 − s1 = (r₊ + 3r₋)/4.

Each equation thus contains its own amplitude and a coupling to the other. For ωτ ≫ 1 the coupling can be dropped from γ at leading order, for the following reason. Let the equation for r₋ contain a real coupling −βr₊, with β of order 1/τ. On a downstream wave, r₊ varies as exp[iωx/(s+v)] locally. The forced part of r₋ then obeys

−iω[1 + (s−v)/(s+v)] r₋ = −βr₊,

hence r₋ = −iβ(s+v)r₊/(2sω). To this order it is imaginary relative to r₊ and of relative size 1/(ωτ). Added to real coefficients, it changes phases at first order but moduli at second order. It shifts ω′ first and γ later. The same holds with the waves exchanged.

Keeping the own terms, and writing d/dt for the derivative following each wave,

dr₊/dt = −(1/τ)[1/2 − (3/4)v/(s+v)] r₊
dr₋/dt = −(1/τ)[1/2 + (3/4)v/(s−v)] r₋.

The term 1/2 appears because friction acts on the velocity, which carries half of the wave. The other terms come from the gradient of the steady flow.

**7. The round-trip balance**

A mode must reproduce itself after time T, enlarged by exp(γT). The reflection at the source has modulus 1, and that at the drain has modulus (sL+vL)/(sL−vL). With dt = dx/(s±v) on the two legs, the terms 1/2 add up to T/(2τ). The gradient terms add up to the further loss ∫D dx, where

D = (3v/4τ)[1/(s−v)² − 1/(s+v)²] = 3sv²/[τ(s²−v²)²],

because the bracket equals 4sv/(s²−v²)². Thus

γT = ln[(sL+vL)/(sL−vL)] − T/(2τ) − ∫D dx.

Compare D with the change of the logarithm along the channel. Let μ = v/s. Since μ² = v³/q, we have μ′/μ = (3/2)v′/v = 3v/[2τ(s²−v²)]. Then

d/dx ln[(1+μ)/(1−μ)] = 2μ′/(1−μ²) = 3sv²/[τ(s²−v²)²] = D.

The gradient loss cancels the difference between the drain and source logarithms. What remains is

γ = (1/T) ln[(s0+v0)/(s0−v0)] − 1/(2τ),

with ω′ = πn/T, n odd, at leading order in 1/(ωτ). The non-uniform flow enters through T, and the logarithm contains source values.

Near v = s, even a small voltage drop changes s − v, and with it T, considerably. Well below v = s, a small drop leaves T close to T0, and the rate is the lossless one minus 1/(2τ). If the drift is small too,

γ ≈ v0/L − 1/(2τ),

so growth needs L < 2v0τ: an electron must cross the channel in less than two relaxation times.

A strongly non-uniform case separates the two rules. In units L = s0 = 1, take v0 = 0.3 and τ = 1.5. Then T = 2.505, while T0 = 2/(1−0.09) = 2.198. With ln(1.3/0.7) = 0.619,

γ = 0.619/2.505 − 0.333 = −0.086.

The uniform-flow rule gives 0.619/2.198 − 0.333 = −0.052. Numerical solution of the linearized equations gives −0.0927 for n = 1, −0.0863 for n = 7 and −0.0862 for n = 21. The leading-order formula misses the lowest mode by 7% of its numerical rate, at ωτ of about 1.9, and approaches the higher modes. The uniform-flow rule does not.

**8. The worked example**

The channel has m = 0.2 electron masses, relative permittivity 9, d = 20 nm, a swing of 2 V at the source, L = 100 nm and v0 = 1×10⁷ cm/s. These are rough values for an AlGaN/GaN transistor; the mobility of 10 000 cm²/Vs stands for operation at 77 K.

The wave speed √(eU/m) is 1.33×10⁸ cm/s, so M = 0.075. The relaxation time, mobility times m/e, is 1.14 ps, and ωτ = 24 for the lowest mode. The round trip takes T = 0.152 ps, so the frequency is near 1/(2T) = 3.3 THz. The balance of rates is

lossless growth: 0.996 per ps
friction loss 1/(2τ): 0.440 per ps
net growth: 0.555 per ps.

The amplitude grows by a factor e in 1/0.555 = 1.8 ps, about six periods. The numerical mode grows at 0.5547 per ps, within 0.1% of the formula. The swing falls by 10 mV out of 2 V, which makes T slightly longer than T0. The net rate is therefore about 0.001 per ps below the difference of the first two lines, and the uniform-flow rule is adequate here.

At 2000 cm²/Vs the friction loss is five times larger, 2.2 per ps, and the net rate is −1.2 per ps. With the drift, swing and length held fixed, the threshold mobility is 4400 cm²/Vs. At 10 000 cm²/Vs the longest unstable gate is 226 nm, close to 2v0τ = 227 nm.

Linear theory gives the start of the growth. It gives neither the final amplitude nor the radiated power.

**9. Imperfect terminals and other neglected effects**

*Source resistance.* Let a resistance R (times channel width) lie between a fixed voltage and the channel. More current into the channel lowers the swing at its edge: h1 = −RC Q. Inserting the amplitudes of part 4 gives

r₊[1 + RC(s0+v0)] = r₋[1 − RC(s0−v0)].

The round-trip amplitude is multiplied by the ratio of the brackets. For small RCs0 its logarithm is about −2RCs0. The available gain is γT = 0.555 × 0.152 = 0.084, so RCs0 must stay below 0.042. The wave impedance 1/(Cs0) is 0.189 Ω mm, and hence R must stay below 0.008 Ω mm, with the drain ideal.

*Drain conductance.* If the drain current responds as Q = g h1, where g is the conductance per width divided by C, the drain condition becomes

(sL+vL−g)r₊ = −(sL−vL+g)r₋.

Without friction, amplification requires g < v0, which here means a conductance below 0.075/0.189 = 0.40 S/mm. With friction at 77 K, and an ideal source, the limit is 0.22 S/mm.

*Gate screening.* The lowest mode has k ≈ π/(2L), so kd = 0.31. The gate acts as a mirror that places an opposite charge at distance 2d. With equal permittivity on both sides, the potential of a charge wave is proportional to (1 − e^(−2kd))/(2k) instead of d. This multiplies s² by (1 − e^(−2kd))/(2kd) and the frequency estimate by 0.86, which gives about 2.8 THz.

*Pressure.* For a cold two-dimensional Fermi gas the pressure is half the density times the Fermi energy, which is itself proportional to density. The derivative of pressure with respect to density is therefore the Fermi energy, mvF²/2. This adds vF²/2 to s² and raises the wave speed by 1.5%, provided electron–electron collisions keep the gas in local equilibrium within a period. In a cold degenerate gas at 3.3 THz they may not. The modulus vF²/4 of the next paragraph then adds as well, for 3vF²/4 in all and a rise of 2.2%. One occupied subband is assumed throughout.

*Viscosity.* Let the viscous stress relax in a time t, with high-frequency modulus vF²/4 per mass density. The real part of the kinematic viscosity is (vF²/4)t/(1+ω²t²). It acts on the velocity as a friction rate k² times this value, and half of that damps the wave. Since t/(1+ω²t²) is at most 1/(2ω), the damping is at most about vF²k/(16s), with ω = sk. For the cold gas the bound is 0.08 per ps, or 14% of the net growth. The modulus equals the pressure divided by the mass density, so the heating described next raises the bound to about 0.11 per ps.

*Heating.* The mean channel field is 1.0 kV/cm. An electron drifting at 1×10⁷ cm/s gains 1×10¹⁰ eV/s, or 10 meV during an assumed energy relaxation time of 1 ps. For the Fermi gas of this example, that raises the electron temperature from 77 K to about 250 K. A constant low-field mobility is then doubtful. At 2000 cm²/Vs the same drift needs 5 kV/cm and delivers 50 meV per picosecond, so the doubt is larger in that case; a lower mobility would only strengthen the decay. It is also an assumption that a local mobility describes so short a channel, because the mean free path vFτ is about 370 nm, longer than the gate. The model does not determine whether the hot electrons keep a mobility above the 4400 cm²/Vs threshold.

*Smaller effects.* The band is not exactly parabolic, which raises the mass by a fraction of roughly twice the electron kinetic energy over the band gap. The Fermi energy alone gives 3.5%; the kinetic energy of confinement in the well, some 30 to 50 meV at this density, brings it to 5 or 6%. With an assumed fixed interface charge of 1×10¹³ e/cm², less the electron charge, the barrier field is 1.0 MV/cm, about 0.3 of a rough GaN breakdown field, and the tunnelling probability through an assumed 1 eV gate barrier is about 10⁻¹³.

**10. Beside a real transistor**

A gate length of 100 nm, a sheet density of 5×10¹² cm⁻² and a room-temperature mobility near 2000 cm²/Vs are plausible for an AlGaN/GaN transistor. A mobility of 10 000 cm²/Vs at this drift speed is a favourable assumption, because of the heating just found. The assumption of a fixed source potential fails severely. A rough contact resistance of 0.2 Ω mm is about 25 times the limit of part 9 and close to the wave impedance, so the contact absorbs most of the incoming wave. The computed reflection of 1% in velocity amplitude depends on that near match, but at half or twice the resistance the formula of part 9 still gives only about 0.3 in modulus. Growth needs at least 0.92, because the drift and friction together supply a gain of only about 9% per round trip. The fixed drain current is just as doubtful: a contact of 0.2 Ω mm between the channel and a fixed drain voltage has a conductance of 5 S/mm, more than 20 times the limit of part 9. The computed 0.56 per ps therefore belongs to a channel with nearly ideal terminals at the oscillation frequency. Cleaner contacts alone are unlikely to provide them. When the mean free path exceeds the gate length, a channel between two electron reservoirs keeps the ballistic (Sharvin) resistance π²ħ/(e²kF) times width, with kF = mvF/ħ. Here this direct-current estimate is 0.07 Ω mm, about 0.036 Ω mm per contact, which is more than four times the source limit of part 9. With such a resistive contact at the channel edge, this model predicts no growth even at 77 K. All input values are set in the program.

Numbers as computed

```
TEST CASE, units L = s0 = 1, v0 = 0.3, tau = 1.5
round-trip time: 2.50459 L/s0
growth, derived: -0.08617 s0/L
growth, uniform-flow rule: -0.05167 s0/L
growth, numerical, n=1: -0.09270 s0/L
growth, numerical, n=7: -0.08632 s0/L
growth, numerical, n=21: -0.08619 s0/L
EXAMPLE INPUTS (rough AlGaN/GaN values)
gate length: 100 nm
barrier thickness: 20 nm
gate swing: 2 V
drift speed at source: 1e+07 cm/s
effective mass: 0.2 electron masses
relative permittivity: 9 (no unit)
mobility at 77 K: 1e+04 cm2/Vs
mobility at 300 K: 2000 cm2/Vs
EXAMPLE RESULTS, ideal terminals
sheet density: 4.974e+12 cm^-2
wave speed s0: 1.326e+08 cm/s
Mach number v0/s0: 0.0754 (no unit)
relaxation time at 77 K: 1.137 ps
round-trip time: 0.1519 ps
frequency n=1, numerical: 3.293 THz
omega tau: 23.53 (no unit)
lossless growth: 0.9962 1/ps
small-drift estimate v0/L: 1 1/ps
friction loss 1/(2 tau): 0.4397 1/ps
net growth, derived: 0.5552 1/ps
net growth, numerical: 0.5547 1/ps
net growth at 300 K, derived: -1.209 1/ps
net growth at 300 K, numerical: -1.211 1/ps
threshold mobility: 4427 cm2/Vs
longest unstable gate at 77 K: 225.9 nm
swing drop along channel: 10.08 mV
mean channel field: 1.008 kV/cm
NEGLECTED EFFECTS
wave impedance 1/(C s0): 0.1892 ohm mm
largest source resistance: 0.007999 ohm mm
rough contact resistance: 0.2 ohm mm
amplitude reflected by that contact: 0.0107 (no unit)
largest drain conductance: 221.5 mS/mm
frequency factor, nonlocal gate: 0.8617 (no unit)
wave-speed factor, Fermi pressure: 1.015 (no unit)
Fermi speed: 3.236e+07 cm/s
Fermi energy: 59.53 meV
largest viscous damping: 0.07751 1/ps
assumed energy relaxation time: 1 ps
electron temperature, 77 K lattice: 254.1 K
plasmon / optical phonon energy: 0.148 (no unit)
mass increase 2 E_F/E_gap: 3.502 %
barrier field: 1.011 MV/cm
barrier field / rough breakdown: 0.3062 (no unit)
log10 gate tunnelling probability: -13.13 (1 eV barrier)
```
